# Dwell times and level assignment from a random telegraph noise spectrum

## Problem

The drain current of a small transistor jumps between two levels, a low one $I_L$ and a high one $I_H$, separated by $\Delta I=I_H-I_L=1$ nA. A spectrum analyser has recorded the fluctuation, but no time trace was kept. The spectral density $S(f)$ is one-sided: its integral over positive frequencies is the variance of the current. Two features were read from it:

- the corner frequency, at which $S$ has fallen to half its low-frequency plateau, is $f_c=100$ Hz;
- the frequency-weighted spectrum $fS(f)$ has a maximum $P=0.0286\ \mathrm{nA}^2$.

Assume that the switching is a stationary two-state Markov process. The time spent in a level before leaving it is then exponentially distributed and independent of earlier dwells. Its mean is $\tau_H$ in the high level and $\tau_L$ in the low level.

(a) Find the two mean dwell times. (b) Decide which belongs to the high level, or show that the data cannot decide it and name a measurement that can. (c) Find how errors in the data pass into the dwell times.

## First estimate by scaling

The corner sets a rate $2\pi f_c\approx 628\ \mathrm{s}^{-1}$, or a memory time of 1.59 ms. Suppose that one level is occupied for a small fraction $m$ of the time. The memory of an excursion into that level is lost when the excursion ends, so the memory time is roughly the shorter dwell time:

$$\tau_{\rm short}\approx\frac{1}{2\pi f_c}\approx1.6\ \mathrm{ms}.$$

The peak gives the occupied fraction. Because $S\,df=fS\,d(\ln f)$, the area under $fS$ on a logarithmic frequency axis is the variance. For exponentially lost memory the spectrum has the shape $1/(1+x^2)$ with $x=f/f_c$, as derived below, so $fS\propto x/(1+x^2)$. This function has its maximum, $1/2$, at $x=1$, and is half as high where

$$\frac{x}{1+x^2}=\frac14\quad\Rightarrow\quad x^2-4x+1=0\quad\Rightarrow\quad x=2\pm\sqrt3 .$$

The full width at half height is therefore $\ln[(2+\sqrt3)/(2-\sqrt3)]=2.63$. Height times width gives a variance of about $2.63\times0.0286=0.075\ \mathrm{nA}^2$.

If $m$ is small, the current is displaced by nearly $\Delta I$ during a fraction $m$ of the time, and the variance is about $m\,\Delta I^2$. Hence $m\approx0.075$, which is indeed small. The ratio of short to long dwell time is about $m$, so

$$\tau_{\rm long}\approx\frac{1.59\ \mathrm{ms}}{0.075}\approx21\ \mathrm{ms}.$$

The estimate used the size of the displacement but not its direction. This already suggests that the assignment in part (b) will be a difficulty.

## Exact solution

### Occupancy and relaxation

Let $n(t)=1$ in the high level and $n(t)=0$ in the low level, so that $I=I_L+\Delta I\,n$. The probability $w(t)$ of finding the high level grows by jumps from below, at rate $1/\tau_L$, and shrinks by jumps from above, at rate $1/\tau_H$:

$$\frac{dw}{dt}=\frac{1-w}{\tau_L}-\frac{w}{\tau_H}=\frac1{\tau_L}-\lambda w,\qquad \lambda=\frac1{\tau_H}+\frac1{\tau_L}.$$

Setting the derivative to zero gives the stationary occupancy of the high level,

$$p=\frac1{\lambda\tau_L}=\frac{\tau_H}{\tau_H+\tau_L},\qquad 1-p=\frac1{\lambda\tau_H}.$$

These relations can be inverted at once:

$$\tau_H=\frac{1}{\lambda(1-p)},\qquad \tau_L=\frac1{\lambda p}. \tag{1}$$

Away from the stationary state, $w-p$ decays as $e^{-\lambda t}$. Both jump rates add in $\lambda$, so the memory time $1/\lambda$ is shorter than either dwell time.

### Autocovariance and spectrum

If the system is in the high level at time zero, then $w(0)=1$ and $w(t)=p+(1-p)e^{-\lambda t}$. The product $n(0)n(t)$ is nonzero only if the high level is occupied at both times. Its average is the probability of the first event times the conditional probability of the second:

$$\langle n(0)n(t)\rangle=p\left[p+(1-p)e^{-\lambda t}\right],\qquad t\ge0 .$$

Subtracting $\langle n\rangle^2=p^2$ and multiplying by $\Delta I^2$ gives the autocovariance of the current,

$$C(t)=\Delta I^2\,p(1-p)\,e^{-\lambda|t|}. \tag{2}$$

The two-sided spectral density is $\int_{-\infty}^{\infty}C(t)\cos(2\pi ft)\,dt$, which is twice the integral over positive times because $C$ is even. Folding negative frequencies onto positive ones supplies another factor of two:

$$S(f)=4\int_0^\infty C(t)\cos(2\pi ft)\,dt .$$

With $\omega=2\pi f$, the integral of the exponential is

$$\int_0^\infty e^{-\lambda t}\cos\omega t\,dt=\mathrm{Re}\,\frac1{\lambda-i\omega}=\frac{\lambda}{\lambda^2+\omega^2},$$

and therefore

$$S(f)=\frac{4\,\Delta I^2\,p(1-p)\,\lambda}{\lambda^2+(2\pi f)^2}. \tag{3}$$

The integral of (3) over positive $f$ confirms the normalization. Since $\int_0^\infty df/[\lambda^2+(2\pi f)^2]=1/(4\lambda)$, it equals $\Delta I^2p(1-p)=C(0)$, the variance.

### Reading the corner and the peak

Equation (3) falls to half of $S(0)$ when $2\pi f=\lambda$. The corner thus gives

$$\lambda=2\pi f_c=628.3\ \mathrm{s}^{-1},\qquad \frac1\lambda=1.5915\ \mathrm{ms}.$$

Now insert $f=xf_c$ and $\lambda=2\pi f_c$ into $fS$:

$$fS=\frac{4\Delta I^2p(1-p)\,(xf_c)(2\pi f_c)}{(2\pi f_c)^2(1+x^2)}
=\frac{2\Delta I^2p(1-p)}{\pi}\,\frac{x}{1+x^2}.$$

The derivative of $x/(1+x^2)$ is $(1-x^2)/(1+x^2)^2$, which is positive below $x=1$ and negative above. The maximum therefore lies at the corner, where $x/(1+x^2)=1/2$:

$$P=\frac{\Delta I^2\,p(1-p)}{\pi}. \tag{4}$$

The peak height depends on the step and the occupancy, but not on the speed of switching. The corner depends on the speed alone. This separation is what makes the pair of readings useful.

### The dwell times

Define $q=\pi P/\Delta I^2$. For the data, $q=\pi\times0.0286=0.08985$. Equation (4) becomes $p(1-p)=q$, or $p^2-p+q=0$, with roots

$$p=\frac{1\pm\sqrt{1-4q}}2 .$$

The smaller root is the occupancy of the less occupied level,

$$m=\frac{1-\sqrt{1-4q}}{2}=\frac{1-0.80038}{2}=0.0998, \tag{5}$$

and the larger root is $1-m=0.9002$. Whichever root is $p$, equation (1) gives the same two times:

$$\tau_{\rm short}=\frac{1}{\lambda(1-m)}=\frac{1.5915\ \mathrm{ms}}{0.9002}=1.77\ \mathrm{ms},$$

$$\tau_{\rm long}=\frac1{\lambda m}=\frac{1.5915\ \mathrm{ms}}{0.09981}=15.9\ \mathrm{ms}.$$

This answers part (a).

The convention for $S$ matters. Had $0.0286\ \mathrm{nA}^2$ been the peak of a two-sided density, the one-sided peak would be twice as high, $q$ would be 0.180, and the same formulas would give 2.1 and 6.8 ms.

### When the levels are almost equally occupied

Since $p(1-p)\le1/4$, a two-level signal with independent, exponentially distributed dwell times must obey

$$P\le\frac{\Delta I^2}{4\pi}=0.0796\ \mathrm{nA}^2$$

for the present step. A measured peak that exceeds this bound by more than its uncertainty would mean that the step is wrong, that the density is normalized differently, that the dwell times are correlated or not exponentially distributed, or that something besides this one process contributes.

At the bound, both times equal $2/\lambda=3.18$ ms. Close to it, the inversion becomes delicate. If $P$ is 1 % below the bound, then $4q=0.99$, $\sqrt{1-4q}=0.1$ and $m=0.45$. The dwell times are 2.89 and 3.54 ms, a ratio of 1.22. A peak known to 1 % therefore cannot distinguish equal dwell times from times that differ by a fifth. The present data lie well away from this region.

### Why the spectrum does not assign the levels

The two roots for $p$ describe two different processes:

| Assignment | $p$ | $\tau_H$ (ms) | $\tau_L$ (ms) |
|---|---:|---:|---:|
| A: brief visits to the high level | 0.0998 | 1.77 | 15.9 |
| B: brief visits to the low level | 0.9002 | 15.9 | 1.77 |

Both have the same $\lambda$ and the same $p(1-p)$. By equation (3) their spectra agree at every frequency, so measuring more of the spectrum does not help. The reason is a mirror symmetry. Replacing $I$ by $I_H+I_L-I$ exchanges the levels and reverses the sign of every fluctuation, while the autocovariance is a product of two fluctuations and keeps its sign.

A quantity that changes under this reflection can decide. The simplest is the mean current, if the low level is known absolutely:

$$\langle I\rangle-I_L=p\,\Delta I=
\begin{cases}0.10\ \mathrm{nA}&\text{(A)}\\0.90\ \mathrm{nA}&\text{(B)}.\end{cases}$$

If no absolute level is known, the skewness serves. The deviation from the mean is $(1-p)\Delta I$ with probability $p$ and $-p\,\Delta I$ with probability $1-p$. The third central moment is

$$\Delta I^3\left[p(1-p)^3-(1-p)p^3\right]
=\Delta I^3p(1-p)\left[(1-p)^2-p^2\right]
=\Delta I^3p(1-p)(1-2p).$$

Division by the variance to the power $3/2$ gives

$$\gamma=\frac{1-2p}{\sqrt{p(1-p)}}=\pm\frac{0.80038}{\sqrt{0.08985}}=\pm2.67, \tag{6}$$

with the plus sign for A and the minus sign for B. The polarity of the measuring chain must be known, because an inverting amplifier reverses the sign of $\gamma$. Independent background noise with a symmetric distribution adds to the variance but not to the third central moment, so it makes $\gamma$ smaller in size without changing its sign. A time trace of known polarity shows the assignment directly.

Two simulated traces, one for each assignment, illustrate this. Each lasted 500 s and was sampled at 10 kHz. Fits to their spectra returned 1.76 and 15.8 ms for A, and 1.77 and 15.9 ms for B, so these two spectra gave the same pair within 1 %; between records of this length the fitted times scatter by 1 to 2 %. The skewnesses were $+2.67$ and $-2.67$.

This answers part (b): the stated data fix the pair of times but not their order.

## Comparison of estimate and exact result

The scaling estimate gave 1.6 and 21 ms; the exact inversion gives 1.77 and 15.9 ms. Both differences can be traced.

For the short time, the estimate set $\tau_{\rm short}=1/\lambda$. Exactly, $1/\lambda=(1-m)\tau_{\rm short}$, so the estimate is low by the fraction $m$, here 10 %. The neglected process is the jump out of the long-lived level, which also contributes to the loss of memory.

For the long time there are two errors. First, the area under the peak was taken as height times width at half height, $2.63P$. The exact area follows from (4), since the variance is $\Delta I^2p(1-p)=\pi P$. The area of $x/(1+x^2)$ over $\ln x$ is $\int dx/(1+x^2)=\arctan x$, and the half-height points are $\tan15^\circ$ and $\tan75^\circ$. The true area between them is therefore $2\pi P/3=2.09P$, less than the rectangle's $2.63P$, but the tails outside add $\pi P/3=1.05P$. On balance the estimate is too small and contains a factor $2.63/\pi=0.84$. Second, the variance was taken as $m\,\Delta I^2$ instead of $m(1-m)\Delta I^2$, which brings a factor $1-m=0.90$. Together they multiply the estimated $m$ by $0.8384\times0.9002=0.755$, and $\tau_{\rm long}$ by $1/0.755=1.32$. This is the ratio of 21 to 15.9 ms.

Correcting the area alone would give $m\approx q$ and a long time $1/(\lambda q)=17.7$ ms. This number has a meaning of its own. From (1),

$$\frac1{\lambda q}=\frac{1}{\lambda p(1-p)}=\lambda\tau_H\tau_L=\tau_H+\tau_L ,$$

so it is the mean duration of a full cycle. It approaches the long dwell time when the other dwell is much shorter.

## Errors in the data

For part (c), differentiate $m(1-m)=q$ to obtain $(1-2m)\,dm=dq$. Dividing by $m$ and using $q=m(1-m)$,

$$\frac{d\ln m}{d\ln q}=\frac{q}{m(1-2m)}=\frac{1-m}{1-2m}=1.125 .$$

Since $\tau_{\rm long}=1/(\lambda m)$, $q\propto P/\Delta I^2$ and $\lambda\propto f_c$, small relative changes obey

$$\frac{d\tau_{\rm long}}{\tau_{\rm long}}=-1.125\,\frac{dP}{P}+2.25\,\frac{d\Delta I}{\Delta I}-\frac{df_c}{f_c}. \tag{7}$$

A higher peak means a more evenly shared occupancy, so the long dwell becomes shorter. For $\tau_{\rm short}=1/[\lambda(1-m)]$, the response to the peak is

$$\frac{d\ln\tau_{\rm short}}{d\ln P}=\frac{1}{1-m}\frac{dm}{d\ln q}=\frac{m}{1-2m}=+0.125 .$$

Because $q\propto P/\Delta I^2$, the response to the step is $-2$ times this, or $-0.25$, and the response to the corner is $-1$ as before. The short time is thus fixed mainly by the corner, while the long time depends most strongly on the step height. A step 1 % larger, with corner and peak held fixed, raises $\tau_{\rm long}$ by 2.3 %. The rounding of $P$ to $0.0286\ \mathrm{nA}^2$ alone allows any value from 15.91 to 15.98 ms. The factor $1-2m$ in the denominators expresses the loss of accuracy near equal occupancy.

## A small silicon transistor

The data can be set beside an n-channel Si/SiO$_2$ transistor with rough parameters: a gate of 100 nm by 100 nm, a 2 nm oxide, a drain current of 100 nA, a transconductance of 15 V$^{-1}$ times the current, and 300 K. One electron on the gate capacitance shifts the gate voltage by 0.93 mV, which changes the current by $100\ \mathrm{nA}\times15\ \mathrm{V}^{-1}\times0.93\ \mathrm{mV}=1.4$ nA. The ratio of transconductance to current depends on the bias, and 15 V$^{-1}$ is a cautious value. A transistor of this size carrying only 100 nA is probably in weak inversion, where the ratio can be about 25 V$^{-1}$, which would give 2.3 nA. A step of 1 nA is therefore of the right order. This estimate spreads the charge evenly over the channel and ignores the trap's depth and the unevenness of the current path. Real devices also break the assumption of a single source of noise. If other traps add a constant $0.001\ \mathrm{nA}^2$ to $fS$, an assumed value, the maximum stays at the corner but the true peak is only $0.0276\ \mathrm{nA}^2$, and the long time becomes 16.6 ms, 4 % more. This holds if the corner is read from the position of the maximum. The half-plateau reading fails here, because such a background makes $S$ rise as $1/f$ at low frequency and leaves no plateau. Temperature matters as much: with activation energies of roughly 0.5 eV, an assumed value, warming by 1 K shortens each time by about 6 %. The two energies need not be equal: if $E_T-E_F$ stays fixed they differ by that amount, some tens of meV here, which spreads the change over 5 to 7 %. By comparison, shot noise adds about 0.01 % to the peak, and an amplifier pole at 10 kHz removes about 0.01 %.

The missing assignment has a physical cost. Suppose that capture of an electron by the trap lowers the current. The high level then means an empty trap, $\tau_H$ is the capture time $\tau_c$, and $\tau_L$ is the emission time $\tau_e$. In equilibrium with the channel, the odds of an empty against a filled trap are $\tau_c/\tau_e$. For one empty state and $g$ filled states of energy $E_T$, these odds are also $e^{(E_T-E_F)/kT}/g$, where $E_F$ is the Fermi level. Hence

$$E_T-E_F=kT\ln\frac{\tau_c}{\tau_e}+kT\ln g .$$

With $kT=25.9$ meV and a ratio of 9.02 or its inverse, the first term is $+57$ meV for B and $-57$ meV for A. Two spin states, $g=2$, add 18 meV in either case. The spectrum therefore leaves open whether the trap level lies above or below the Fermi level.

A second spectrum at a slightly higher gate voltage can settle this, provided that the trap exchanges electrons with the channel, so that the higher voltage fills it more. The ratio $P/\Delta I^2$ is proportional to $F(1-F)$, where $F$ is the filled fraction. It rises with $F$ if $F<1/2$ and falls if $F>1/2$. A rise of this ratio means a mostly empty trap and a fall a mostly filled one; if capture lowers the current, as supposed above, these are B and A. The step must be measured at both voltages, because the rule holds for $P/\Delta I^2$ and not for $P$ alone. In weak inversion the step grows roughly in proportion to the current: at 25 V$^{-1}$, 10 mV more raises $\Delta I^2$ by about 60 %, while $F(1-F)$ changes by only about 20 % up or down, so $P$ itself rises in both cases. This does not contradict the symmetry found above: the direction in which the gate moves the occupancy is information that a single spectrum lacks.

The numerical output below lists the main values to more digits.

## Numbers as computed

```
Step: 1.0 nA; corner: 100 Hz; peak of f*S: 0.0286 nA^2
Relaxation rate lambda: 628.32 1/s
Relaxation time 1/lambda: 1.5915 ms
Occupancy product q: 0.08985
Square root of 1-4q: 0.80038
Minority occupancy m: 0.09981; majority: 0.90019
Short dwell time: 1.768 ms
Long dwell time: 15.945 ms
Ratio long/short: 9.019
Largest possible peak for this step: 0.07958 nA^2
Plateau S(0): 5.7200e-04 nA^2/Hz; S(corner): 2.8600e-04 nA^2/Hz
Numerical position of the maximum of f*S: 100.00 Hz
Root search, high-level occupancies: 0.09981 and 0.90019
Log sensitivity to peak: long -1.125, short +0.125
Log sensitivity of long time to step: +2.249
Long time for peak 0.02865 / 0.02855 nA^2: 15.914 / 15.977 ms
Mean above low level, short time high: 0.0998 nA
Mean above low level, long time high: 0.9002 nA
Skewness, short time high / long time high: 2.670 / -2.670
Simulated traces: 500 s each, sampled at 10000 Hz
Simulation, short time high: corner 100.6 Hz, peak 0.02862 nA^2
  recovered times 1.757 and 15.831 ms
  mean above low level 0.0999 nA, skewness 2.669
Simulation, long time high: corner 99.9 Hz, peak 0.02864 nA^2
  recovered times 1.769 and 15.930 ms
  mean above low level 0.9002 nA, skewness -2.670
Rough device: gate 100 nm x 100 nm, oxide 2 nm, relative permittivity 3.9
  drain current 100 nA, gm/I 15 1/V, 300 K
One-electron gate-voltage shift: 0.928 mV
Estimated one-electron step: 1.39 nA
kT: 25.85 meV; trap energy from Fermi level: +/-56.9 meV
Neglected spin-degeneracy shift kT ln 2: 17.9 meV
Shot noise in f*S at corner: 3.20e-06 nA^2, 0.011 % of peak
1/f floor of 0.001 nA^2 inside the peak: true long time 16.59 ms (+4.1 %)
Amplifier pole at 10000 Hz: peak loss 0.010 %
Record of 100 s: 5645 cycles, error of a mean dwell 1.33 %
Step 1 % larger: long time 16.31 ms (+2.26 %)
1 K warmer, activation 0.5 eV: dwell times -6.2 %
```
